# Why cross-polarised reflection from stacked gratings is odd in overlay: verification in Python

```python
# RESULT UNDER TEST
# Two stacked mirror-symmetric gratings have equal period P along x and lines
# along y. The upper one is displaced by the overlay d. For a plane of
# incidence parallel to the lines, the specular cross-polarised amplitude obeys
#     r_sp(-d) = -r_sp(d),   r_sp(d + P) = r_sp(d),   so r_sp(P/2) = 0.
# r_sp: outgoing s amplitude for unit incoming p amplitude.
# theta: angle of incidence; phi: azimuth of incidence measured from the lines.
# Fields vary as exp(i k.r - i omega t); z points into the sample.
# Maxwell's equations are solved by the Fourier modal method. Lengths in nm.
import numpy as np

PERIOD, WAVELENGTH, THETA = 600.0, 633.0, 50.0
N_RESIST, N_OXIDE, N_SILICON = 1.60, 1.46, 3.88 + 0.02j
TOP_WIDTH, TOP_HEIGHT = 280.0, 100.0
LOW_WIDTH, LOW_HEIGHT = 250.0, 80.0
SPACER = 100.0
ORDERS = 10


def fourier_matrix(line, back, width, centre, period, orders):
    """Toeplitz matrix of a two-valued periodic function of x."""
    q = np.arange(-2 * orders, 2 * orders + 1)
    fill = width / period
    coef = (line - back) * fill * np.sinc(q * fill)
    coef = coef * np.exp(-2j * np.pi * q * centre / period)
    coef[2 * orders] += back
    index = np.arange(2 * orders + 1)
    return coef[index[:, None] - index[None, :] + 2 * orders]


def layer_modes(kx, ky, n_line, n_back, width, centre, period):
    """Electric modes W, magnetic modes V and normalised kz of one layer."""
    count = len(kx)
    one = np.eye(count, dtype=complex)
    Kx, Ky = np.diag(kx).astype(complex), ky * one
    e_line, e_back = complex(n_line) ** 2, complex(n_back) ** 2
    uniform = e_line == e_back
    if uniform:
        eps_x = eps_y = e_line * one
    else:
        orders = (count - 1) // 2
        eps_y = fourier_matrix(e_line, e_back, width, centre, period, orders)
        eps_x = np.linalg.inv(fourier_matrix(
            1 / e_line, 1 / e_back, width, centre, period, orders))
    Q = np.block([[Kx @ Ky, eps_y - Kx @ Kx],
                  [Ky @ Ky - eps_x, -Ky @ Kx]])
    if uniform:
        kz2 = np.tile(e_line - kx ** 2 - ky ** 2, 2)
        W = np.eye(2 * count, dtype=complex)
    else:
        inv = np.linalg.inv(eps_y)
        Pm = np.block([[Kx @ inv @ Ky, one - Kx @ inv @ Kx],
                       [Ky @ inv @ Ky - one, -Ky @ inv @ Kx]])
        values, W = np.linalg.eig(Pm @ Q)
        kz2 = -values
    kz = np.sqrt(kz2.astype(complex))
    kz = np.where(kz.real + kz.imag < 0, -kz, kz)
    return W, (Q @ W) / (1j * kz)[None, :], kz


def interface(a, b):
    """Scattering matrix of the plane between mode sets a and b."""
    A = np.linalg.solve(b[0], a[0])
    B = np.linalg.solve(b[1], a[1])
    inv, diff = np.linalg.inv(A + B), A - B
    return (-inv @ diff, 2 * inv,
            0.5 * (A + B - diff @ inv @ diff), diff @ inv)


def join(A, B):
    """Cascade two scattering matrices (r left, t up, t down, r right)."""
    one = np.eye(len(A[0]))
    D = A[1] @ np.linalg.inv(one - B[0] @ A[3])
    F = B[2] @ np.linalg.inv(one - A[3] @ B[0])
    return (A[0] + D @ B[0] @ A[2], D @ B[1],
            F @ A[2], B[3] + F @ A[3] @ B[1])


def wavevectors(theta, phi, wl, period, orders):
    t, f = np.radians(theta), np.radians(phi)
    m = np.arange(-orders, orders + 1)
    return np.sin(t) * np.sin(f) + m * wl / period, np.sin(t) * np.cos(f)


def scatter(layers, n_in, n_out, theta=THETA, phi=0.0, wl=WAVELENGTH,
            period=PERIOD, orders=ORDERS):
    """Scattering matrix of layers (n_line, n_back, width, centre, height)."""
    kx, ky = wavevectors(theta, phi, wl, period, orders)
    size = 2 * len(kx)
    zero, one = np.zeros((size, size), complex), np.eye(size, dtype=complex)
    S = (zero, one, one, zero)
    current = layer_modes(kx, ky, n_in, n_in, 0, 0, period)
    for n_line, n_back, width, centre, height in layers:
        new = layer_modes(kx, ky, n_line, n_back, width, centre, period)
        S = join(S, interface(current, new))
        X = np.exp(2j * np.pi / wl * new[2] * height)
        S = (S[0], S[1] * X[None, :], X[:, None] * S[2],
             X[:, None] * S[3] * X[None, :])
        current = new
    last = layer_modes(kx, ky, n_out, n_out, 0, 0, period)
    return join(S, interface(current, last)), last


def jones(R, theta, phi):
    """Specular matrix [[ss, sp], [ps, pp]], outgoing index first."""
    count = len(R) // 2
    i = count // 2
    block = R[np.ix_([i, count + i], [i, count + i])]
    f, c = np.radians(phi), np.cos(np.radians(theta))
    s = np.array([np.cos(f), -np.sin(f)])
    t = np.array([np.sin(f), np.cos(f)])
    return np.array([[s @ block @ s, c * (s @ block @ t)],
                     [(t @ block @ s) / c, t @ block @ t]])


def target_layers(d, foot=0.0, n_si=N_SILICON):
    layers = [(N_RESIST, 1.0, TOP_WIDTH, d, TOP_HEIGHT),
              (N_OXIDE, N_OXIDE, 0, 0, SPACER)]
    if foot:
        layers += [(n_si, N_OXIDE, LOW_WIDTH, 0, LOW_HEIGHT - 20.0),
                   (n_si, N_OXIDE, LOW_WIDTH + foot, foot / 2, 20.0)]
    else:
        layers += [(n_si, N_OXIDE, LOW_WIDTH, 0, LOW_HEIGHT)]
    return layers


def reflect(d, phi=0.0, theta=THETA, foot=0.0, n_si=N_SILICON,
            wl=WAVELENGTH, orders=ORDERS):
    S, _ = scatter(target_layers(d, foot, n_si), 1.0, n_si, theta, phi, wl,
                   PERIOD, orders)
    return jones(S[0], theta, phi)


def cross(d, **kw):
    return reflect(d, **kw)[0, 1]


def slope_at(d, **kw):
    return cross(d + 0.5, **kw) - cross(d - 0.5, **kw)


def film(n1, n2, height, theta, pol):
    """Closed formula for tangential-field reflection of one film in air."""
    ky2 = np.sin(np.radians(theta)) ** 2
    e = np.array([1.0, n1 ** 2, n2 ** 2], dtype=complex)
    kz = np.sqrt(e - ky2)
    Y = kz if pol == "s" else e / kz
    r01, r12 = (Y[0] - Y[1]) / (Y[0] + Y[1]), (Y[1] - Y[2]) / (Y[1] + Y[2])
    ph = np.exp(4j * np.pi * kz[1] * height / WAVELENGTH)
    return (r01 + r12 * ph) / (1 + r01 * r12 * ph)


TOL = 1e-8  # rounding allowance for symmetry zeros; signals are far larger

# Solver check: oblique uniform film
S, _ = scatter([(N_OXIDE, N_OXIDE, 0, 0, 130.0)], 1.0, N_SILICON)
J = jones(S[0], THETA, 0)
assert abs(J[0, 0] - film(N_OXIDE, N_SILICON, 130.0, THETA, "s")) < 1e-10
assert abs(J[1, 1] - film(N_OXIDE, N_SILICON, 130.0, THETA, "p")) < 1e-10

# Solver check: very fine grating acts as a form-birefringent film
S, _ = scatter([(3.0, 1.0, 3.0, 0, 100.0)], 1.0, 1.5, theta=0.0, period=6.0)
J = jones(S[0], 0, 0)
n_across, n_along = np.sqrt(1 / (0.5 / 9 + 0.5)), np.sqrt(0.5 * 9 + 0.5)
assert abs(J[0, 0] - film(n_across, 1.5, 100.0, 0, "s")) < 2e-3
assert abs(J[1, 1] - film(n_along, 1.5, 100.0, 0, "p")) < 2e-3

# Solver check: energy balance without absorption, s input
S, out = scatter(target_layers(50.0, n_si=3.88), 1.0, 3.88)
J = jones(S[0], THETA, 0)
n_ord = 2 * ORDERS + 1
E = S[2][:, ORDERS]
H = -1j * (out[1] @ E)
flux = np.sum(E[:n_ord] * H[n_ord:].conj() - E[n_ord:] * H[:n_ord].conj()).real
balance = (abs(J[0, 0]) ** 2 + abs(J[1, 0]) ** 2
           + flux / np.cos(np.radians(THETA)))
assert abs(balance - 1) < 1e-8

# Parity, periodicity, half-period zero and reciprocity
for d in (5.0, 50.0, 170.0):
    plus, minus = reflect(d), reflect(-d)
    assert abs(plus[0, 1]) > 1e-5
    assert abs(plus[0, 1] + minus[0, 1]) < TOL
    assert abs(plus[1, 0] + minus[1, 0]) < TOL
    assert abs(plus[0, 0] - minus[0, 0]) < TOL
    assert abs(plus[1, 1] - minus[1, 1]) < TOL
    assert abs(plus[0, 1] + plus[1, 0]) < TOL
    assert abs(cross(d + PERIOD) - plus[0, 1]) < TOL
r_zero, r_half = cross(0.0), cross(PERIOD / 2)
assert abs(r_zero) < TOL and abs(r_half) < TOL

# Sine series from samples over one period, tested between the samples
K = 2 * np.pi / PERIOD
n_s = 32
grid = np.arange(n_s) * PERIOD / n_s
samples = np.array([cross(d) for d in grid])
F = np.fft.fft(samples) / n_s
m = np.arange(1, n_s // 2)
cosine, sine = F[m] + F[-m], 1j * (F[m] - F[-m])
assert abs(F[0]) < TOL and np.max(abs(cosine)) < TOL
assert abs(np.sum(sine * np.sin(m * K * 37)) - cross(37.0)) < 1e-5 * abs(sine[0])
slope0, slope_half = slope_at(0.0), slope_at(PERIOD / 2)
scale = np.sum(m * K * abs(sine))
assert abs(np.sum(m * K * sine) - slope0) < 1e-3 * scale
assert abs(np.sum((-1.0) ** m * m * K * sine) - slope_half) < 1e-3 * scale
fine = slope_at(0.0, orders=15)
truncation = abs(fine / slope0 - 1)
assert truncation < 0.01

# Paths between the gratings: down in order n, back in order m
kx, ky = wavevectors(THETA, 0, WAVELENGTH, PERIOD, ORDERS)
kz_gap = layer_modes(kx, ky, N_OXIDE, N_OXIDE, 0, 0, PERIOD)[2]
X = np.exp(2j * np.pi / WAVELENGTH * kz_gap * SPACER)
lower, _ = scatter([(N_SILICON, N_OXIDE, LOW_WIDTH, 0, LOW_HEIGHT)],
                   N_OXIDE, N_SILICON)
trip = X[:, None] * lower[0] * X[None, :]


def upper(d):
    return scatter([(N_RESIST, 1.0, TOP_WIDTH, d, TOP_HEIGHT)],
                   1.0, N_OXIDE)[0]


def path_parts(d):
    T = upper(d)
    down = T[2][:, n_ord + ORDERS] * np.cos(np.radians(THETA))
    return T, T[1][ORDERS, :], down


T0, up0, down0 = path_parts(0.0)
paths = (up0[:, None] * trip * down0[None, :]).reshape(
    2, n_ord, 2, n_ord).sum(axis=(0, 2))
assert np.max(abs(paths)) > 1e-5
assert np.max(abs(paths + paths[::-1, ::-1])) < TOL
order = np.arange(-ORDERS, ORDERS + 1)
change = order[:, None] - order[None, :]
d_test = 40.0
T1, up1, down1 = path_parts(d_test)
T2, up2, down2 = path_parts(-d_test)
shift = np.exp(-1j * np.tile(order, 2) * K * d_test)
for j in range(4):
    assert np.max(abs(T1[j] - shift[:, None] * T0[j] * shift.conj())) < 1e-7
one_trip = up1 @ trip @ down1
assert abs(one_trip - 1j * np.sum(paths * np.sin(change * K * d_test))) < TOL
wave1, wave2 = down1.copy(), down2.copy()
for _ in range(4):
    assert abs(up1 @ trip @ wave1 + up2 @ trip @ wave2) < TOL
    wave1, wave2 = T1[3] @ trip @ wave1, T2[3] @ trip @ wave2
loop = T1[3] @ trip
all_trips = up1 @ trip @ np.linalg.solve(np.eye(2 * n_ord) - loop, down1)
assert abs(T1[0][ORDERS, n_ord + ORDERS]) < TOL
assert abs(all_trips - cross(d_test)) < TOL
radius = np.max(abs(np.linalg.eigvals(loop)))
first_single = 2j * np.sum(paths[change == 1])

# No signal at normal incidence or for incidence across the lines
assert abs(cross(50.0, theta=0.0)) < TOL
assert abs(cross(50.0, phi=90.0)) < TOL
small1, small2 = cross(50.0, theta=0.1), cross(50.0, theta=0.2)
assert abs(small1) > 1e-7 and abs(small2 / small1 - 2) < 0.02

# General azimuth and half turn of the sample
phi_bad = 0.1
azimuth_zero = cross(0.0, phi=phi_bad)
assert abs(azimuth_zero) > 100 * TOL
assert abs(cross(5.0, phi=phi_bad) + cross(-5.0, phi=-phi_bad)) < TOL
turned = cross(5.0, phi=phi_bad + 180)
assert abs(turned - cross(-5.0, phi=phi_bad)) < TOL
corrected = 0.5 * (cross(5.0, phi=phi_bad) - turned)
r5 = cross(5.0)
assert abs(corrected / r5 - 1) < 0.01
assert abs(cross(0.0, phi=phi_bad) - cross(0.0, phi=phi_bad + 180)) < TOL

# An asymmetric foot breaks both zeros and survives the half-turn difference
foot_zero, foot_half = cross(0.0, foot=2.0), cross(PERIOD / 2, foot=2.0)
assert abs(foot_zero) > 100 * TOL and abs(foot_half) > 100 * TOL
foot_turned = cross(0.0, foot=2.0, phi=180.0)
assert abs(foot_turned + foot_zero) < TOL


def analyser_difference(d, retarder=1.0):
    """Intensity at +45 degrees minus that at -45 degrees from p; p input."""
    J = reflect(d)
    a, b = J[1, 1], retarder * J[0, 1]
    return abs((a + b) / np.sqrt(2)) ** 2 - abs((a - b) / np.sqrt(2)) ** 2


J5 = reflect(5.0)
product = np.conj(J5[1, 1]) * J5[0, 1]
D_plus, D_minus = analyser_difference(5.0), analyser_difference(-5.0)
Q_plus, Q_minus = analyser_difference(5.0, -1j), analyser_difference(-5.0, -1j)
assert abs(D_plus - 2 * product.real) < 1e-12
assert abs(Q_plus - 2 * product.imag) < 1e-12
assert abs(D_plus + D_minus) < TOL and abs(Q_plus + Q_minus) < TOL

# Size of neglected effects
per_nm = abs(slope0)
J0 = reflect(0.0)
leak = abs(J0[0, 0]) * np.radians(0.1) / per_nm
target_size = 30000.0
spread = np.degrees(WAVELENGTH / (target_size * np.sin(np.radians(THETA))))
assert abs(cross(0.0, phi=spread) + cross(0.0, phi=-spread)) < TOL
averaged = 0.5 * (cross(5.0, phi=spread) + cross(5.0, phi=-spread))
size_change = 100 * abs(averaged / r5 - 1)
band_change = 100 * abs(slope_at(0.0, wl=WAVELENGTH + 5) / slope0 - 1)
warm_change = 100 * abs(slope_at(0.0, n_si=N_SILICON + 0.002) / slope0 - 1)
linear_error = 100 * abs(cross(20.0) / (20 * slope0) - 1)


def show(z, digits=6):
    return f"{z.real:+.{digits}f} {z.imag:+.{digits}f}i"


print(f"period {PERIOD:.0f} nm; wavelength {WAVELENGTH:.0f} nm")
print(f"angle of incidence {THETA:.0f} deg; azimuth 0 deg")
print(f"resist line width {TOP_WIDTH:.0f} nm, height {TOP_HEIGHT:.0f} nm")
print(f"silicon line width {LOW_WIDTH:.0f} nm, height {LOW_HEIGHT:.0f} nm")
print(f"oxide spacer {SPACER:.0f} nm")
print(f"rough indices: resist {N_RESIST}, oxide {N_OXIDE}")
print(f"rough index: silicon {N_SILICON.real} + {N_SILICON.imag}i")
print(f"Fourier orders kept: -{ORDERS} to {ORDERS}")
print(f"energy balance error, lossless test: {abs(balance - 1):.1e}")
print(f"slope change with 15 orders: {100 * truncation:.3f} %")
print("r_sp (dimensionless) against overlay:")
for d in (-50.0, -5.0, 5.0, 50.0, 150.0, 250.0, 295.0, 305.0):
    print(f"  d = {d:+.0f} nm: {show(cross(d))}")
print(f"|r_sp| at d = 0: {abs(r_zero):.1e}")
print(f"|r_sp| at d = P/2: {abs(r_half):.1e}")
print(f"r_ss at d = 0: {show(J0[0, 0], 4)}")
print(f"r_pp at d = 0: {show(J0[1, 1], 4)}")
for j in range(3):
    print(f"sine coefficient b_{j + 1}: {show(sine[j])}")
print(f"largest cosine coefficient: {np.max(abs(cosine)):.1e}")
print(f"slope at d = 0: {show(slope0, 7)} per nm")
print(f"slope at d = P/2: {show(slope_half, 7)} per nm")
print(f"departure from linear law at 20 nm: {linear_error:.2f} %")
best = np.argmax(abs(samples[:n_s // 2 + 1]))
print(f"largest sampled |r_sp|: {abs(samples[best]):.5f}")
print(f"  found at d = {grid[best]:.2f} nm")
print(f"one-round-trip b_1: {show(first_single)}")
print(f"one round trip at 40 nm: {show(one_trip)}")
print(f"all round trips at 40 nm: {show(all_trips)}")
print(f"largest round-trip eigenvalue modulus: {radius:.3f}")
print(f"analyser difference at +5 nm: {D_plus:+.3e}")
print(f"analyser difference at -5 nm: {D_minus:+.3e}")
print(f"same with quarter-wave, +5 nm: {Q_plus:+.3e}")
print(f"same with quarter-wave, -5 nm: {Q_minus:+.3e}")
print("equivalent overlay of neglected errors:")
print(f"  azimuth error 0.1 deg: {abs(azimuth_zero) / per_nm:.3f} nm")
print(f"  polariser error 0.1 deg: {leak:.3f} nm")
print(f"  foot 2 nm wide, 20 nm high (last digits not converged): {abs(foot_zero) / per_nm:.3f} nm")
print(f"half-turn residual at 5 nm: {100 * abs(corrected / r5 - 1):.4f} %")
print(f"target size {target_size / 1000:.0f} um: azimuth spread {spread:.2f} deg")
print(f"  signal change at 5 nm: {size_change:.2f} %")
print(f"slope change, wavelength +5 nm: {band_change:.2f} %")
print(f"slope change, silicon index +0.002: {warm_change:.3f} %")
print("  (order of magnitude only for 10 K warming)")
print("finished without a failed check")
```

Output:

```
period 600 nm; wavelength 633 nm
angle of incidence 50 deg; azimuth 0 deg
resist line width 280 nm, height 100 nm
silicon line width 250 nm, height 80 nm
oxide spacer 100 nm
rough indices: resist 1.6, oxide 1.46
rough index: silicon 3.88 + 0.02i
Fourier orders kept: -10 to 10
energy balance error, lossless test: 1.1e-14
slope change with 15 orders: 0.038 %
r_sp (dimensionless) against overlay:
  d = -50 nm: -0.021422 +0.021356i
  d = -5 nm: -0.002273 +0.002192i
  d = +5 nm: +0.002273 -0.002192i
  d = +50 nm: +0.021422 -0.021356i
  d = +150 nm: +0.037414 -0.047079i
  d = +250 nm: +0.015600 -0.023745i
  d = +295 nm: +0.001585 -0.002462i
  d = +305 nm: -0.001585 +0.002462i
|r_sp| at d = 0: 2.3e-15
|r_sp| at d = P/2: 1.5e-15
r_ss at d = 0: -0.3530 +0.1348i
r_pp at d = 0: -0.1677 +0.2585i
sine coefficient b_1: +0.037291 -0.046416i
sine coefficient b_2: +0.003436 +0.001460i
sine coefficient b_3: -0.000131 +0.000659i
largest cosine coefficient: 2.8e-15
slope at d = 0: +0.0004549 -0.0004384i per nm
slope at d = P/2: -0.0003171 +0.0004925i per nm
departure from linear law at 20 nm: 0.73 %
largest sampled |r_sp|: 0.06014
  found at d = 150.00 nm
one-round-trip b_1: +0.053313 -0.050188i
one round trip at 40 nm: +0.020745 -0.020176i
all round trips at 40 nm: +0.017517 -0.017251i
largest round-trip eigenvalue modulus: 0.554
analyser difference at +5 nm: -1.895e-03
analyser difference at -5 nm: +1.895e-03
same with quarter-wave, +5 nm: -4.388e-04
same with quarter-wave, -5 nm: +4.388e-04
equivalent overlay of neglected errors:
  azimuth error 0.1 deg: 0.815 nm
  polariser error 0.1 deg: 1.044 nm
  foot 2 nm wide, 20 nm high (last digits not converged): 0.310 nm
half-turn residual at 5 nm: 0.0025 %
target size 30 um: azimuth spread 1.58 deg
  signal change at 5 nm: 0.62 %
slope change, wavelength +5 nm: 5.47 %
slope change, silicon index +0.002: 0.055 %
  (order of magnitude only for 10 K warming)
finished without a failed check
```
